# Vibrational shift of a charge transition level

A defect that captures an electron changes the stiffness of the bonds around it. The vibrational free energies of the two charge states then differ, and the transition level moves with temperature. This page derives the shift for the (0/−) level of a defect, and shows that the level shift caused by one phonon equals the change of phonon energy caused by one electron.

## Premises and conventions

1. Each charge state has one Born–Oppenheimer energy surface, expanded to second order about its own minimum. The minima may lie at different geometries. Their energies are $E_0$ (neutral) and $E_-$ (negative), and $\Delta E=E_--E_0$.
2. The crystal cell is held fixed, so $\Delta E$ and the frequencies do not depend on temperature.
3. Both states contain the same atoms and have the same number of modes with positive frequency. The angular frequencies are $\omega_i$ in the neutral state and $\omega_i'$ in the negative state, with $\delta\omega_i=\omega_i'-\omega_i$.
4. $\Delta$ means negative minus neutral. All electron energies share one zero, and $k$ is Boltzmann's constant.
5. $F_q$ is the free energy of one electronic state of charge $q$. If $g_q$ degenerate electronic states have the same vibrational spectrum, $-kT\ln g_q$ is added to $F_q$. That term contains no frequency and is kept apart from the vibrational shift.

The index $i$ pairs each mode of one state with one mode of the other. The mode patterns need not agree.

## Step 1: the level is a free-energy difference

Let the defect exchange electrons with a reservoir of chemical potential $\mu$. The negative state holds one electron more, so the grand potentials are

$$\Omega_0=F_0,\qquad \Omega_-=F_--\mu .$$

The populations have the ratio $\exp[-(\Omega_--\Omega_0)/kT]$, which is 1 when $\Omega_-=\Omega_0$. The transition level is this value of $\mu$:

$$\varepsilon(0/-)=F_--F_0=\Delta F. \tag{1}$$

To state the level relative to the valence band edge $E_v$, subtract $E_v$ at the same temperature.

## Step 2: free energy of the modes

A harmonic mode has the energies $\hbar\omega(n+\tfrac12)$ with $n=0,1,2,\dots$ Its partition function is a geometric series:

$$Z=\sum_{n=0}^{\infty}e^{-\hbar\omega(n+1/2)/kT}=\frac{e^{-\hbar\omega/2kT}}{1-e^{-\hbar\omega/kT}}=\frac{1}{2\sinh(\hbar\omega/2kT)} .$$

Its free energy is therefore $-kT\ln Z=kT\ln[2\sinh(\hbar\omega/2kT)]$. The modes are independent, so their free energies add. A displacement of the minimum leaves the spacing of the levels unchanged and enters through $\Delta E$.

Subtract the neutral sum from the negative sum. The numbers of modes are equal, so the factors 2 cancel:

$$\boxed{\;\Delta F=\Delta E+kT\sum_i\ln\frac{\sinh(\hbar\omega_i'/2kT)}{\sinh(\hbar\omega_i/2kT)}\;} \tag{2}$$

The logarithm splits into a sum over $\omega_i'$ minus a sum over $\omega_i$. The result therefore does not depend on how the modes are paired.

## Step 3: the two temperature limits

**Low temperature.** For $\hbar\omega\gg kT$, $2\sinh(\hbar\omega/2kT)\to e^{\hbar\omega/2kT}$. Equation (2) becomes

$$\Delta F\to\Delta E+\sum_i\tfrac12\hbar\,\delta\omega_i , \tag{3}$$

which is the change of zero-point energy.

**High temperature.** For $\hbar\omega\ll kT$ in every mode that changes, $\sinh y\to y$, and

$$\Delta F\to\Delta E+kT\sum_i\ln\frac{\omega_i'}{\omega_i}. \tag{4}$$

The squared frequencies are the eigenvalues of the mass-weighted force-constant matrices $K$ (neutral) and $K'$ (negative), restricted to the modes of positive frequency. The sum in (4) is thus $\tfrac12\ln(\det K'/\det K)$, and no mode has to be identified.

## Step 4: small frequency changes

Write $x=\hbar\omega/kT$ and $f(x)=\ln[2\sinh(x/2)]$, so that one mode contributes $kT\,f(x)$. The first derivative is

$$f'(x)=\tfrac12\coth\frac x2=\frac{1}{e^x-1}+\frac12=\bar n+\frac12 ,$$

where $\bar n$ is the mean phonon number. The second derivative is

$$f''(x)=-\frac{1}{4\sinh^2(x/2)}<0 .$$

Choose the pairing so that each $\delta\omega_i$ is small, and expand (2) about the neutral frequencies:

$$\Delta F=\Delta E+\sum_i\hbar\,\delta\omega_i\left(\bar n_i+\tfrac12\right)-\sum_i\frac{(\hbar\,\delta\omega_i)^2}{8kT\sinh^2(\hbar\omega_i/2kT)}+\dots \tag{5}$$

The first sum is the linear formula. Because $f$ is concave, its tangent lies on or above it. The linear formula with neutral-state $\bar n_i$ is therefore an upper bound to $\Delta F$ for either sign of $\delta\omega_i$.

## Step 5: phonon–electron reciprocity

Let $N=0$ or $1$ count the extra electron on the defect. The total energy with phonon numbers $n_i$ is

$$E(N,\{n_i\})=E^{(N)}+\sum_i\hbar\omega_i^{(N)}\left(n_i+\tfrac12\right),$$

with $E^{(0)}=E_0$, $E^{(1)}=E_-$, $\omega_i^{(0)}=\omega_i$ and $\omega_i^{(1)}=\omega_i'$. Two questions can be put to this expression.

**How much does one phonon shift the electron level?** At fixed phonon numbers the energy to add the electron is

$$\varepsilon(\{n_i\})=E(1,\{n_i\})-E(0,\{n_i\})=\Delta E+\sum_i\hbar\,\delta\omega_i\left(n_i+\tfrac12\right).$$

Raising $n_j$ by one changes it by $\hbar\,\delta\omega_j$.

**How much does one electron shift the phonon quantum?** At fixed $N$, raising $n_j$ by one costs $\hbar\omega_j^{(N)}$. Adding the electron changes this cost by $\hbar\omega_j'-\hbar\omega_j=\hbar\,\delta\omega_j$.

The answers agree because both are the same mixed difference of $E$, taken in opposite orders:

$$\boxed{\;\varepsilon(n_j+1)-\varepsilon(n_j)=\hbar\omega_j'-\hbar\omega_j\;} \tag{6}$$

Equation (6) holds for harmonic modes and any size of $\delta\omega_j$, once a pairing is chosen.

The thermal level follows from $\varepsilon(\{n_i\})$. Let $p$ be the thermal probability of $\{n_i\}$ in the neutral state. Dividing the partition function of the negative state by that of the neutral state gives

$$e^{-\Delta F/kT}=\sum_{\{n_i\}}p(\{n_i\})\,e^{-\varepsilon(\{n_i\})/kT}. \tag{7}$$

To first order in $\delta\omega_i$, (7) reduces to $\Delta F=\langle\varepsilon\rangle$. Since $\langle n_i\rangle=\bar n_i$, this is the linear formula of Step 4. Each thermal phonon contributes its shift $\hbar\,\delta\omega_i$, and the zero-point motion contributes half of that per mode.

## Step 6: entropy and the slope of the level

With the cell fixed, $\Delta S=-\partial\Delta F/\partial T$. Differentiating (2) gives

$$\Delta S=k\sum_i\left[s(x_i')-s(x_i)\right],\qquad s(x)=\frac x2\coth\frac x2-\ln\left(2\sinh\frac x2\right), \tag{8}$$

where $x_i'=\hbar\omega_i'/kT$. As $x\to0$, $\tfrac x2\coth\tfrac x2\to1$ in both states and cancels. What remains is

$$\Delta S\to k\sum_i\ln\frac{\omega_i}{\omega_i'} . \tag{9}$$

The neutral frequency stands in the numerator, so a mode that softens on electron capture contributes a positive term to $\Delta S$. For each single mode the same sign holds at any finite temperature, because

$$\frac{ds}{dx}=-\frac{x}{4\sinh^2(x/2)}<0 .$$

Multiplying by $x$ gives $ds/d\ln x=-(x/2)^2/\sinh^2(x/2)$, which lies between −1 and 0 because $\sinh y>y$ for $y>0$. The entropy change of a single mode is therefore smaller in magnitude than its high-temperature value.

By (1), the slope of the level is $d\varepsilon/dT=-\Delta S$ on the common energy zero. Relative to the valence band edge it is $-\Delta S-dE_v/dT$.

## Numerical illustration: a model of the NV (0/−) level in diamond

Take the nitrogen–vacancy (NV) centre in diamond at 300 K, where $kT$ is 25.85 meV. The frequency scale is the TO frequency of diamond, 1332 cm⁻¹ (compiled value, arXiv:cond-mat/0412643).

The rest is an assumed model. Three groups of modes change on electron capture, and all other modes keep their frequencies.

- **Group A:** 3 modes at 0.4 of the TO frequency, multiplied by 0.95 on capture.
- **Group B:** 6 modes at 0.7 of the TO frequency, multiplied by 0.97.
- **Group C:** 3 modes at the TO frequency itself, multiplied by 1.01.

A wavenumber $\tilde\nu$ corresponds to the quantum $\hbar\omega=hc\tilde\nu$. The last column is the contribution of the whole group to the sum in (2).

| Group | $\hbar\omega$ (meV) | $\hbar\omega'$ (meV) | $\bar n$, neutral | Level shift (meV) |
|---|---|---|---|---|
| A | 66.06 | 62.76 | 0.0842 | -5.85 |
| B | 115.60 | 112.13 | 0.0116 | -10.66 |
| C | 165.15 | 166.80 | 0.00168 | 2.49 |

**Total shift.** The contributions add up to $\Delta F-\Delta E$ = -14.03 meV. The linear formula gives -13.95 meV, which lies above the full result as Step 4 requires. The second-order term of (5) is -0.074 meV.

**Zero-point part.** Equation (3) gives -12.88 meV, more than nine tenths of the total shift in this model.

**Reciprocity.** One phonon added to a mode of group A shifts the level by -3.30 meV. One electron added to the defect changes the quantum of that mode by the same amount, from 66.06 to 62.76 meV.

**Slope.** Equation (8) gives $\Delta S$ = 0.136 $k$, so the model level moves by −0.0118 meV per kelvin on the common energy zero. The high-temperature formula (9) would give 0.307 $k$. The entropy change at 300 K is less than half of this limit.